# Initial Pore Radius from the First Two Coating-Cycle Mass Gains: a program that tests the result

```python
# Result under test: a cylindrical pore coated by a film of constant thickness g
# per cycle has initial radius r0 = g*(1/2 + m1/(m1-m2)), provided r0 >= 2g.
# m1, m2: separate mass gains of cycles 1 and 2; L: pore length; rho: film density.
# Lengths in nm; masses in micrograms per cm2 of membrane.
import numpy as np
import sympy as sp
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy import constants as const


def radius_from_gains(m1, m2, g):
    return g * (0.5 + m1 / (m1 - m2))


def annulus_volume(outer, inner, length):
    """Film volume from its definition, by integration over the radius."""
    return quad(lambda r: 2 * np.pi * r * length, max(inner, 0), max(outer, 0))[0]


def two_volumes(r, first, second, length):
    return (annulus_volume(r, r - first, length),
            annulus_volume(r - first, r - first - second, length))


# Illustrative inputs
r0, g, L = 5.0, 0.10, 1.0e4
rho = 3.0                 # g/cm3
pores = 5.0e11            # per cm2
to_mass = rho * pores * 1e-21 * 1e6   # nm3 per pore -> microgram/cm2
x = r0 / g

# Main result, numerically and by symbolic solution
v1, v2 = two_volumes(r0, g, g, L)
m1, m2 = v1 * to_mass, v2 * to_mass
D = m1 - m2
recovered = radius_from_gains(m1, m2, g)
assert abs(recovered - r0) < 1e-7
for r_test, g_test in [(2.0, 1.0), (3.7, 0.6), (40.0, 0.13)]:
    pair = two_volumes(r_test, g_test, g_test, 70.0)
    assert abs(radius_from_gains(*pair, g_test) / r_test - 1) < 1e-7
R, G, K, A, B, s = sp.symbols("R G K A B s", positive=True)
gain1 = sp.integrate(2 * K * s, (s, R - G, R))
gain2 = sp.integrate(2 * K * s, (s, R - 2 * G, R - G))
solution = sp.solve([sp.Eq(A, gain1), sp.Eq(B, gain2)], [R, K], dict=True)
assert len(solution) == 1
assert sp.simplify(solution[0][R] - radius_from_gains(A, B, G)) == 0
assert sp.simplify(gain1 - gain2 - 2 * K * G**2) == 0

# Closure during cycle 2 and its signature in the data for identical pores
for ratio in np.linspace(1.05, 6, 100):
    a, b = two_volumes(ratio, 1.0, 1.0, 1.0)
    assert (b >= a / 3) == (ratio >= 2)
closed_true = 1.5 * g
closed_estimate = radius_from_gains(*two_volumes(closed_true, g, g, L), g)
assert abs(closed_estimate - closed_true) > 0.05 * closed_true

# Unequal pores: length-weighted mean radius
radii = np.array([3.0, 4.0, 6.0, 9.0])
lengths = np.array([8e3, 1e4, 5e3, 1.2e4])
sums = np.sum([two_volumes(r, g, g, l) for r, l in zip(radii, lengths)], axis=0)
mean_estimate = radius_from_gains(*sums, g)
assert abs(mean_estimate - np.average(radii, weights=lengths)) < 1e-6
assert abs(mean_estimate - radii.mean()) > 0.1

# Weighing error: linear propagation against random sampling
sigma = 0.01
a, b = -g * m2 / D**2, g * m1 / D**2
sigma_r = sigma * np.sqrt(a**2 + (a - b)**2 + b**2)
rng = np.random.default_rng(4)
weights = np.array([0, m1, m1 + m2]) + sigma * rng.standard_normal((200000, 3))
sampled = radius_from_gains(weights[:, 1] - weights[:, 0],
                            weights[:, 2] - weights[:, 1], g)
# 2% allows for sampling noise and the nonlinear part of the error
assert abs(sampled.std() / sigma_r - 1) < 0.02
rounded1, rounded2 = round(m1, 1), round(m2, 1)
rounded_estimate = radius_from_gains(rounded1, rounded2, g)

# First increment g*(1+d), second increment g
unequal = {}
for d in (-0.20, -0.01, 0.01):
    a, b = two_volumes(r0, g * (1 + d), g, L)
    assert abs((a - b) / (np.pi * L * g**2) - (2*x*d + 2 - d*d)) < 1e-6
    unequal[d] = ((a - b) * to_mass, radius_from_gains(a, b, g))


def gain_difference(d):
    a, b = two_volumes(r0, g * (1 + d), g, L)
    return a - b


d_zero = brentq(gain_difference, -0.1, 0.0)
assert abs(d_zero - (x - np.sqrt(x*x + 2))) < 1e-8
assert abs(d_zero * x + 1) < 0.01

# Film outside the pore: all points within distance t of the solid
porosity = pores * 1e-14 * np.pi * r0**2
solid_face = 1e14 / pores - np.pi * r0**2   # nm2 per pore on each side


def mouth_volume(t):
    return quad(lambda u: 2*np.pi*(r0-u)*np.sqrt(max(t*t-u*u, 0)), 0, t)[0]


face = 2 * solid_face * g
mouth1 = 2 * mouth_volume(g)
mouth2 = 2 * mouth_volume(2*g) - mouth1
faces_only = radius_from_gains(v1 + face, v2 + face, g)
with_mouths = radius_from_gains(v1 + face + mouth1, v2 + face + mouth2, g)
assert faces_only > r0 and with_mouths > faces_only

# Growth proportional to the area at height h above the current wall
area_rule = {}
for h in (0.0, 0.3):
    r1 = brentq(lambda q: annulus_volume(r0, q, 1) - 2*np.pi*(r0-h)*g,
                r0 - 2*g, r0)
    r2 = brentq(lambda q: annulus_volume(r1, q, 1) - 2*np.pi*(r1-h)*g,
                r1 - 2*g, r1)
    a, b = annulus_volume(r0, r1, L), annulus_volume(r1, r2, L)
    actual = r0 - r1
    area_rule[h] = (actual, radius_from_gains(a, b, g),
                    radius_from_gains(a, b, actual))
    assert abs(area_rule[h][1] - r0) < 0.01
    assert abs(area_rule[h][2] - (r0 - h + actual/2)) < 1e-6

# Precursor dose for long-tube Knudsen flow to the middle of the membrane
# in the first cycle; the narrower pore of the next cycle needs a larger dose
temperature = 473.0       # K
mass_Al, mass_C, mass_H, mass_O = 26.982, 12.011, 1.008, 15.999
precursor_mass = (mass_Al + 3*mass_C + 9*mass_H) * const.atomic_mass
oxide_mass = (2*mass_Al + 3*mass_O) * const.atomic_mass
site_density = 2 * rho * 1000 * g * 1e-9 / oxide_mass   # Al atoms/m2
kT = const.k * temperature
speed = np.sqrt(8 * kT / (np.pi * precursor_mass))
radius_m, depth_m = r0 * 1e-9, L * 1e-9 / 2
diffusivity = 2 * radius_m * speed / 3
dose = site_density * kT * depth_m**2 / (radius_m * diffusivity)
# Independent account: impingement rate times tube transmission
impingement = 1 / np.sqrt(2*np.pi*precursor_mass*kT)
dose_check = quad(lambda z: 2*site_density/radius_m/impingement
                  * (1 + 3*z/(8*radius_m)), 0, depth_m)[0]
# 1% allows for the entrance resistance absent from the long-tube formula
assert abs(dose_check / dose - 1) < 0.01
dose_torr = dose / const.torr

# Fixed insufficient dose: coated depth from the same dose balance


def coated_depth(radius, available):
    radius = radius * 1e-9
    return brentq(lambda z: site_density*kT*z*z/(radius*2*radius*speed/3)
                  - available, 0, depth_m) * 1e9


depth1 = coated_depth(r0, dose / 4)
depth2 = coated_depth(r0 - g, dose / 4)
assert abs(depth2 / depth1 - (r0 - g) / r0) < 1e-6
under1 = annulus_volume(r0, r0-g, 2*depth1)
under2 = annulus_volume(r0-g, r0-2*g, 2*depth2)
under_estimate = radius_from_gains(under1, under2, g)
assert under_estimate < 0.6 * r0

print(f"Input radius r0 = {r0:.2f} nm; increment g = {g:.2f} nm")
print(f"Pore length = {L/1000:.1f} micrometre; film density = {rho:.1f} g/cm3")
print(f"Pore density = {pores:.1e} per cm2; porosity = {porosity:.3f}")
print(f"Radii after cycles 1, 2 = {r0-g:.2f}, {r0-2*g:.2f} nm")
print(f"Gain m1 = {m1:.4f} microgram/cm2")
print(f"Gain m2 = {m2:.4f} microgram/cm2")
print(f"Difference m1-m2 = {D:.4f} microgram/cm2")
print(f"Ratio m1/(m1-m2) = {m1/D:.3f} (no unit)")
print(f"Recovered radius = {recovered:.4f} nm = {recovered*10:.3f} angstrom")
print(f"Rounded gains = {rounded1:.1f}, {rounded2:.1f} microgram/cm2")
print(f"Radius from rounded gains = {rounded_estimate:.3f} nm")
print(f"Error of each weighing = {sigma:.3f} microgram/cm2")
print(f"Radius error, linear = {sigma_r:.3f} nm; sampled = {sampled.std():.3f} nm")
print(f"Closing pore: true radius = {closed_true:.3f} nm")
print(f"Closing pore: formula gives = {closed_estimate:.3f} nm")
print("Mixed pores: radii =", radii, "nm")
print("Mixed pores: lengths =", lengths / 1000, "micrometre")
print(f"Mixed pores: formula gives = {mean_estimate:.3f} nm")
print(f"Mixed pores: plain mean radius = {radii.mean():.3f} nm")
for d, (difference, estimate) in unequal.items():
    print(f"First increment changed by {100*d:+.0f} %:")
    print(f"  m1-m2 = {difference:.4f} microgram/cm2; radius = {estimate:.3f} nm")
print(f"Change making m1=m2 = {100*d_zero:.3f} %")
print(f"Outer-face gain per cycle = {face*to_mass:.4f} microgram/cm2")
print(f"Radius with outer faces = {faces_only:.4f} nm")
print(f"Radius with faces and mouths = {with_mouths:.4f} nm")
for h, (actual, flat_result, actual_result) in area_rule.items():
    print(f"Area-rule height h = {h:.1f} nm; first thickness = {actual:.5f} nm")
    print(f"  radius using flat g = {flat_result:.4f} nm")
    print(f"  radius using actual first thickness = {actual_result:.4f} nm")
print(f"Temperature for dose = {temperature:.0f} K")
print(f"Aluminium atoms deposited per cycle = {site_density/1e18:.2f} per nm2")
print(f"Dose to reach membrane middle in first cycle = {dose_torr:.3f} Torr s")
print(f"Insufficient dose used = {dose_torr/4:.3f} Torr s")
print(f"Coated depths per side = {depth1:.0f}, {depth2:.0f} nm")
print(f"Radius inferred with insufficient dose = {under_estimate:.3f} nm")
print("PASS")
```

Running it gives:

```
Input radius r0 = 5.00 nm; increment g = 0.10 nm
Pore length = 10.0 micrometre; film density = 3.0 g/cm3
Pore density = 5.0e+11 per cm2; porosity = 0.393
Radii after cycles 1, 2 = 4.90, 4.80 nm
Gain m1 = 46.6527 microgram/cm2
Gain m2 = 45.7102 microgram/cm2
Difference m1-m2 = 0.9425 microgram/cm2
Ratio m1/(m1-m2) = 49.500 (no unit)
Recovered radius = 5.0000 nm = 50.000 angstrom
Rounded gains = 46.7, 45.7 microgram/cm2
Radius from rounded gains = 4.720 nm
Error of each weighing = 0.010 microgram/cm2
Radius error, linear = 0.127 nm; sampled = 0.128 nm
Closing pore: true radius = 0.150 nm
Closing pore: formula gives = 0.164 nm
Mixed pores: radii = [3. 4. 6. 9.] nm
Mixed pores: lengths = [ 8. 10.  5. 12.] micrometre
Mixed pores: formula gives = 5.771 nm
Mixed pores: plain mean radius = 5.500 nm
First increment changed by -20 %:
  m1-m2 = -8.5011 microgram/cm2; radius = -0.390 nm
First increment changed by -1 %:
  m1-m2 = 0.4712 microgram/cm2; radius = 9.853 nm
First increment changed by +1 %:
  m1-m2 = 1.4137 microgram/cm2; radius = 3.383 nm
Change making m1=m2 = -2.000 %
Outer-face gain per cycle = 0.0364 microgram/cm2
Radius with outer faces = 5.0039 nm
Radius with faces and mouths = 5.0115 nm
Area-rule height h = 0.0 nm; first thickness = 0.10102 nm
  radius using flat g = 4.9995 nm
  radius using actual first thickness = 5.0505 nm
Area-rule height h = 0.3 nm; first thickness = 0.09490 nm
  radius using flat g = 5.0025 nm
  radius using actual first thickness = 4.7475 nm
Temperature for dose = 473 K
Aluminium atoms deposited per cycle = 3.54 per nm2
Dose to reach membrane middle in first cycle = 0.699 Torr s
Insufficient dose used = 0.175 Torr s
Coated depths per side = 2500, 2450 nm
Radius inferred with insufficient dose = 2.563 nm
PASS
```
